# How sputtering limits the depth of a plasma-nitrided layer: a numerical check

```python
"""Nitrogen diffusion below a surface that sputtering removes at speed v.
Result under test: with surface concentration c_s held fixed and no nitrogen
at the start, c(x,t) tends to c_s*exp(-v*x/D), x = depth below the present
surface, D = diffusivity, t = time. The 1/e depth therefore tends to D/v.
Concentrations in the functions are relative to c_s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcinv


def profile(x, t, D, v):
    """Closed transient profile in the frame of the moving surface."""
    width = 2*np.sqrt(D*t)
    return 0.5*(erfc((x + v*t)/width)
                + np.exp(-v*x/D)*erfc((x - v*t)/width))


def growth_rate(x, t, D, v):
    """Time derivative of the relative concentration at fixed x."""
    return (x*np.exp(-(x + v*t)**2/(4*D*t))
            / (2*np.sqrt(np.pi*D)*t**1.5))


def surface_supply(t, D, v):
    """Diffusive flux into the solid at its surface, divided by c_s."""
    tau = v*v*t/(4*D)
    return (np.sqrt(D/(np.pi*t))*np.exp(-tau)
            + 0.5*v*(1 + erf(np.sqrt(tau))))


def fill_fraction(t, D, v):
    """Stored nitrogen per area divided by its limit c_s*D/v."""
    tau = v*v*t/(4*D)
    root = np.sqrt(tau)
    return (erf(root) - 2*tau*erfc(root)
            + 2*root*np.exp(-tau)/np.sqrt(np.pi))


def laboratory_run(diffusivity, v, h, steps, nodes, keep):
    """Implicit diffusion on a fixed grid; one surface node lost per step."""
    c = np.zeros(nodes + 1)
    dt = h/v
    saved = {}
    for m in range(1, steps + 1):
        old = c[m:]
        old[0] = 1.0
        face = diffusivity(0.5*(old[1:] + old[:-1]))*dt/h**2
        left, right = face[:-1], face[1:]
        band = np.zeros((3, len(left)))
        band[0, 1:] = -right[:-1]
        band[1] = 1 + left + right
        band[2, :-1] = -left[1:]
        rhs = old[1:-1].copy()
        rhs[0] += left[0]
        c[m + 1:-1] = solve_banded((1, 1), band, rhs)
        if m in keep:
            saved[m] = c[m:].copy()
    return saved


def trapezoid_sum(values, h):
    return h*(values.sum() - 0.5*(values[0] + values[-1]))


def contour_depth(c, h, level):
    """Depth at which a falling grid profile crosses the given level."""
    i = int(np.argmax(c < level))
    return h*(i - 1 + (c[i - 1] - level)/(c[i - 1] - c[i]))


# ---- transient tests, in arbitrary consistent units ----
D_test, v_test = 0.7, 1.3
length, time_unit = D_test/v_test, D_test/v_test**2
test_times = [0.5, 2.0, 6.0]          # multiples of D/v^2
grid_errors = []
for fraction in (0.005, 0.0025):
    h = fraction*length
    marks = [round(t/fraction) for t in test_times]
    runs = laboratory_run(lambda c: D_test + 0*c, v_test, h, marks[-1],
                          round(18/fraction), marks)
    worst = 0.0
    for t_rel, mark in zip(test_times, marks):
        c = runs[mark]
        x = h*np.arange(len(c))
        t = t_rel*time_unit
        worst = max(worst, np.max(np.abs(c - profile(x, t, D_test, v_test))))
    grid_errors.append(worst)
# The grid method is first order: its error must halve with the spacing.
assert grid_errors[1] < 2e-3
assert 1.6 < grid_errors[0]/grid_errors[1] < 2.4

gaps = []
for t_rel, mark in zip(test_times, marks):
    c = runs[mark]
    t = t_rel*time_unit
    x = h*np.arange(len(c))
    gradient = (-3*c[0] + 4*c[1] - c[2])/(2*h)
    assert abs(-D_test*gradient/surface_supply(t, D_test, v_test) - 1) < 0.01
    stored = trapezoid_sum(c, h)/length
    assert abs(stored/fill_fraction(t, D_test, v_test) - 1) < 0.01
    gaps.append(np.max(np.abs(c - np.exp(-x/length))))
    for depth in (0.3*length, 1.7*length):
        integral = quad(lambda s: growth_rate(depth, s, D_test, v_test),
                        0, t, epsabs=1e-11, limit=200)[0]
        assert abs(integral - profile(depth, t, D_test, v_test)) < 1e-8
assert gaps[0] > gaps[1] > gaps[2]
for early, late in zip(marks[:-1], marks[1:]):
    n = len(runs[late])
    assert np.all(runs[late] >= runs[early][:n] - 1e-9)

# ---- late profile, for constant and for concentration-dependent D ----
fraction = 0.01
h = fraction*length
last = round(20/fraction)
late_c = laboratory_run(lambda c: D_test + 0*c, v_test, h, last,
                        round(32/fraction), [last])[last]
x = h*np.arange(len(late_c))
late_error = np.max(np.abs(late_c - np.exp(-v_test*x/D_test)))
assert late_error < 5e-3              # first-order grid error, h = 0.01 D/v

rise = 4.0                            # D(c_s)/D(0) = 1 + rise


def relative_D(c):
    """Diffusivity over its mean between c = 0 and c = c_s."""
    return (1 + rise*c)/(1 + rise/2)


def variable_depth(level):
    """Limiting depth of a contour, in units of mean D over v."""
    return quad(lambda c: relative_D(c)/c, level, 1)[0]


variable_c = laboratory_run(lambda c: D_test*relative_D(c), v_test, h, last,
                            round(32/fraction), [last])[last]
for level in (np.exp(-1), 0.1):
    found = contour_depth(variable_c, h, level)/length
    assert abs(found/variable_depth(level) - 1) < 0.02
variable_store = trapezoid_sum(variable_c, h)/length
assert abs(variable_store/quad(relative_D, 0, 1)[0] - 1) < 0.02

# ---- worked example: rough values for austenitic stainless steel ----
temperature = 673.0                   # K
D = 1.0e-11                           # cm^2/s
current = 1.0e-3                      # A/cm^2
sputter_yield = 0.5                   # metal atoms per ion
metal_density = 8.5e22                # 1/cm^3
nitrogen_per_metal = 0.25             # at the surface
activation = 1.2                      # eV, for D
ion_range = 3.0                       # nm
swelling = 0.20                       # volume strain at c_s
hour, um, nm = 3600.0, 1e-4, 1e-7     # s, cm, cm

ion_flux = current/const.e
v = ion_flux*sputter_yield/metal_density
limit = D/v
c_s = nitrogen_per_metal*metal_density


def depth_1e(t):
    return brentq(lambda x: profile(x, t, D, v) - np.exp(-1), 0, 3*limit)


print("INPUTS (rough typical values)")
print(f"temperature = {temperature:.0f} K")
print(f"diffusivity D = {D:.1e} cm^2/s")
print(f"ion current density = {current*1e3:.1f} mA/cm^2")
print(f"sputter yield = {sputter_yield:.2f} metal atoms per ion")
print(f"metal atom density = {metal_density:.2e} cm^-3")
print(f"surface N per metal atom = {nitrogen_per_metal:.2f}")
print("RESULTS")
print(f"ion flux = {ion_flux:.3e} cm^-2 s^-1")
print(f"recession speed v = {v/nm:.4f} nm/s")
print(f"surface concentration c_s = {c_s:.3e} cm^-3")
print(f"limiting 1/e depth D/v = {limit/um:.3f} um")
print(f"limiting 10% contour depth = {limit*np.log(10)/um:.3f} um")
print(f"limiting stored N = {c_s*limit:.3e} cm^-2")
print(f"time scale 4D/v^2 = {4*D/v**2/hour:.2f} h")
t95 = brentq(lambda t: depth_1e(t) - 0.95*limit, 0.1*hour, 500*hour)
print(f"time for 1/e depth to reach 95% of D/v = {t95/hour:.2f} h")
print("1/e depth with sputtering, without it; stored fraction; metal lost")
for hours in (1, 4, 8, 24, 48):
    t = hours*hour
    still = 2*np.sqrt(D*t)*erfcinv(np.exp(-1))
    print(f"{hours:2d} h: {depth_1e(t)/um:.3f} um, {still/um:.3f} um; "
          f"{fill_fraction(t, D, v):.4f}; {v*t/um:.2f} um")

print("NEGLECTED EFFECTS")
print(f"D(c_s)/D(0) taken = {1 + rise:.1f}, same mean D")
for name, level in (("1/e", np.exp(-1)), ("10%", 0.1), ("1%", 0.01)):
    change = variable_depth(level)/(-np.log(level)) - 1
    print(f"  change of limiting {name} depth = {100*change:+.1f} %")
k_eV = const.k/const.e
heating = np.exp(activation/k_eV*(1/temperature - 1/(temperature + 10)))
print(f"activation energy of D taken = {activation:.2f} eV")
print(f"  change of D/v for +10 K = {100*(heating - 1):+.1f} %")
swollen = quad(lambda y: 1 + swelling*np.exp(-y), 0, 1)[0]
print(f"surface volume swelling taken = {100*swelling:.0f} %, all in depth")
print(f"  change of limiting 1/e depth (N per metal atom) = {100*(swollen - 1):+.1f} %")
print(f"ion range taken = {ion_range:.1f} nm")
print(f"  range over D/v = {100*ion_range*nm/limit:.2f} %")
steady_need = v*c_s/ion_flux
print(f"steady N need over ion flux = {steady_need:.3f} (one N per ion)")
t_supply = brentq(lambda t: c_s*surface_supply(t, D, v) - ion_flux,
                  1e-3, 10*hour)
print(f"  N need exceeds ion flux during first {t_supply:.1f} s")

print("TESTS")
print(f"largest transient error, grid step 0.0050 D/v = {grid_errors[0]:.2e}")
print(f"largest transient error, grid step 0.0025 D/v = {grid_errors[1]:.2e}")
print(f"largest gap to exp(-vx/D) at t = 20 D/v^2 = {late_error:.2e}")
print("all good")
```

Running it gives:

```
INPUTS (rough typical values)
temperature = 673 K
diffusivity D = 1.0e-11 cm^2/s
ion current density = 1.0 mA/cm^2
sputter yield = 0.50 metal atoms per ion
metal atom density = 8.50e+22 cm^-3
surface N per metal atom = 0.25
RESULTS
ion flux = 6.242e+15 cm^-2 s^-1
recession speed v = 0.3671 nm/s
surface concentration c_s = 2.125e+22 cm^-3
limiting 1/e depth D/v = 2.724 um
limiting 10% contour depth = 6.272 um
limiting stored N = 5.788e+18 cm^-2
time scale 4D/v^2 = 8.24 h
time for 1/e depth to reach 95% of D/v = 7.14 h
1/e depth with sputtering, without it; stored fraction; metal lost
 1 h: 1.700 um, 2.416 um; 0.5748; 1.32 um
 4 h: 2.401 um, 4.832 um; 0.8443; 5.29 um
 8 h: 2.613 um, 6.834 um; 0.9402; 10.57 um
24 h: 2.719 um, 11.837 um; 0.9968; 31.72 um
48 h: 2.724 um, 16.740 um; 0.9999; 63.44 um
NEGLECTED EFFECTS
D(c_s)/D(0) taken = 5.0, same mean D
  change of limiting 1/e depth = +17.6 %
  change of limiting 10% depth = -14.6 %
  change of limiting 1% depth = -38.0 %
activation energy of D taken = 1.20 eV
  change of D/v for +10 K = +35.4 %
surface volume swelling taken = 20 %, all in depth
  change of limiting 1/e depth (N per metal atom) = +12.6 %
ion range taken = 3.0 nm
  range over D/v = 0.11 %
steady N need over ion flux = 0.125 (one N per ion)
  N need exceeds ion flux during first 42.1 s
TESTS
largest transient error, grid step 0.0050 D/v = 9.67e-04
largest transient error, grid step 0.0025 D/v = 4.84e-04
largest gap to exp(-vx/D) at t = 20 D/v^2 = 1.79e-03
all good
```
